# Six-band wurtzite Hamiltonian and its quasi-cubic relations, derived twice: a program that tests the result

```python
"""
Six-band wurtzite valence Hamiltonian and its quasi-cubic constants.

Result under test: the cubic p-like valence Hamiltonian, rotated so that
z is along [111] and averaged with its twin (turned by 180 degrees about z),
has the wurtzite form with
    A1 - A2 = -A3 = 2 A4,   A3 + 4 A5 = sqrt(2) A6,   A7 = 0.
Symbols: g1, g2, g3 Luttinger parameters; A1..A6 in units of hbar^2/(2 m0);
A7 in meV Angstrom; D1 crystal field, D2 and D3 spin-orbit constants (meV);
k in 1/Angstrom; orbitals X, Y, Z; u+ = -(X+iY)/sqrt2, u- = (X-iY)/sqrt2.
Energies are electron energies.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e3 * 1e20  # meV A^2
ROOT2 = np.sqrt(2.0)
rng = np.random.default_rng(4)


def cubic_orbital(k, g1, g2, g3):
    """Cubic 3x3 matrix on the cube axes, units hbar^2/(2 m0)."""
    big_l, big_m, big_n = -(g1 + 4 * g2), -(g1 - 2 * g2), -6 * g3
    ksq = k[0]**2 + k[1]**2 + k[2]**2
    return [[big_l * k[i]**2 + big_m * (ksq - k[i]**2) if i == j
             else big_n * k[i] * k[j] for j in range(3)] for i in range(3)]


def wurtzite_orbital(k, a, a7=0, root2=ROOT2, imag=1j):
    """Wurtzite 3x3 matrix in X, Y, Z; a7 is A7 divided by hbar^2/(2 m0)."""
    a1, a2, a3, a4, a5, a6 = a
    x, y, z = k
    perp = x**2 + y**2
    mean = (a1 + a3) * z**2 + (a2 + a4) * perp
    up = root2 * (a6 * z + imag * a7)
    down = root2 * (a6 * z - imag * a7)
    return [[mean + a5 * (x**2 - y**2), 2 * a5 * x * y, down * x],
            [2 * a5 * x * y, mean - a5 * (x**2 - y**2), down * y],
            [up * x, up * y, a1 * z**2 + a2 * perp]]


def six_band(k, a, a7, d1, d2, d3):
    """Explicit matrix, basis u+ up, u- up, Z up, u- dn, u+ dn, Z dn (meV)."""
    a1, a2, a3, a4, a5, a6 = a
    kp, kz = k[0] + 1j * k[1], k[2]
    perp = abs(kp)**2
    lam = KIN * (a1 * kz**2 + a2 * perp)
    theta = KIN * (a3 * kz**2 + a4 * perp)
    f, g = d1 + d2 + lam + theta, d1 - d2 + lam + theta
    q = KIN * a5 * kp**2
    h = (KIN * a6 * kz + 1j * a7) * kp
    w = (KIN * a6 * kz - 1j * a7) * kp
    s = ROOT2 * d3
    qc, hc, wc = np.conj([q, h, w])
    return np.array([[f, -qc, -hc, 0, 0, 0],
                     [-q, g, w, 0, 0, s],
                     [-h, wc, lam, 0, s, 0],
                     [0, 0, 0, f, -q, w],
                     [0, 0, s, -qc, g, -hc],
                     [0, s, 0, wc, -h, lam]])


# Angular momentum and spin matrices
eps = np.zeros((3, 3, 3))
for i, j, m in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[i, j, m], eps[i, m, j] = 1, -1
L = -1j * eps
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = [np.kron(PAULI[i], L[i]) for i in range(3)]


def with_spin(orbital, d1, d2, d3):
    """Add spin, crystal field and spin-orbit terms to an orbital matrix."""
    return (np.kron(np.eye(2), np.array(orbital) + d1 * L[2] @ L[2])
            + d2 * LS[2] + d3 * (LS[0] + LS[1]))


# --- Symmetry: number of allowed constants in each point group
def close_group(generators):
    members = [np.eye(3)]
    for member in members:
        for gen in generators:
            new = gen @ member
            if not any(np.allclose(new, old) for old in members):
                members.append(new)
    return members


def turn_z(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])


mirror = np.diag([1.0, -1.0, 1.0])
cycle = np.array([[0, 0, 1.0], [1, 0, 0], [0, 1, 0]])
groups = {"C6v": close_group([turn_z(np.pi / 3), mirror]),
          "C3v": close_group([turn_z(2 * np.pi / 3), mirror]),
          "Td": close_group([-turn_z(np.pi / 2), cycle])}
counts = {}
for name, group in groups.items():
    tr = np.array([np.trace(g) for g in group])
    tr2 = np.array([np.trace(g @ g) for g in group])
    sym, anti = (tr**2 + tr2) / 2, (tr**2 - tr2) / 2
    raw = [np.mean(sym * sym), np.mean(anti * tr),
           np.mean(anti * anti), np.mean(sym) - 1]
    counts[name] = [int(round(v)) for v in raw]
    assert np.allclose(raw, counts[name], atol=1e-9)
assert [len(groups[n]) for n in ("C6v", "C3v", "Td")] == [12, 6, 24]
assert counts["C6v"] == [6, 1, 2, 1]
assert counts["Td"] == [3, 0, 1, 0]

# The wurtzite form is invariant, and its seven terms are independent
a_any, a7_any = rng.normal(size=6), 0.37
k_any = rng.normal(size=3)
h_any = np.array(wurtzite_orbital(k_any, a_any, a7_any))
for g in groups["C6v"]:
    turned = np.array(wurtzite_orbital(g @ k_any, a_any, a7_any))
    assert np.allclose(turned, g @ h_any @ g.T, atol=1e-12)
assert np.allclose(wurtzite_orbital(-k_any, a_any, a7_any), h_any.conj())
samples = rng.normal(size=(8, 3))
patterns = []
for n in range(7):
    unit = np.eye(7)[n]
    patterns.append(np.ravel([wurtzite_orbital(k, unit[:6], unit[6])
                              for k in samples]))
assert np.linalg.matrix_rank(np.array(patterns)) == 7
linear = np.array(wurtzite_orbital(k_any, np.zeros(6), 1.0))
assert np.allclose(linear, ROOT2 * (L[0] * k_any[1] - L[1] * k_any[0]))

# Explicit 6x6 matrix against the orbital matrix with spin added
up, dn = np.eye(2)
u_plus = -np.array([1, 1j, 0]) / ROOT2
u_minus = np.array([1, -1j, 0]) / ROOT2
z_orb = np.array([0, 0, 1.0])
basis = np.array([np.kron(up, u_plus), np.kron(up, u_minus),
                  np.kron(up, z_orb), np.kron(dn, u_minus),
                  np.kron(dn, u_plus), np.kron(dn, z_orb)]).T
full = with_spin(KIN * h_any, 11.0, 4.0, 7.0)
assert np.allclose(basis.conj().T @ full @ basis,
                   six_band(k_any, a_any, KIN * a7_any, 11.0, 4.0, 7.0),
                   rtol=1e-10, atol=1e-8)

# --- Cubic parent: projection on J = 3/2 gives the Luttinger Hamiltonian
G1, G2, G3 = 2.5, 0.7, 1.0
so_values, so_vectors = np.linalg.eigh(sum(LS))
assert np.allclose(so_values, [-2, -2, 1, 1, 1, 1])
P = so_vectors[:, 2:]
J = [P.conj().T @ (np.kron(np.eye(2), L[i]) + np.kron(PAULI[i], np.eye(3)) / 2)
     @ P for i in range(3)]
luttinger = -(G1 + 2.5 * G2) * (k_any @ k_any) * np.eye(4, dtype=complex)
for i in range(3):
    j = (i + 1) % 3
    luttinger += 2 * G2 * k_any[i]**2 * J[i] @ J[i]
    luttinger += 2 * G3 * k_any[i] * k_any[j] * (J[i] @ J[j] + J[j] @ J[i])
cubic_any = np.array(cubic_orbital(k_any, G1, G2, G3))
assert np.allclose(P.conj().T @ np.kron(np.eye(2), cubic_any) @ P, luttinger)

# --- Symbolic rotation to [111], twin average and matching
g1, g2, g3, kx, ky, kz = sp.symbols("g1 g2 g3 kx ky kz", real=True)
r2, r3, r6 = sp.sqrt(2), sp.sqrt(3), sp.sqrt(6)
ROT = sp.Matrix([[1 / r6, 1 / r6, -2 / r6], [-1 / r2, 1 / r2, 0],
                 [1 / r3, 1 / r3, 1 / r3]])
assert (ROT * ROT.T - sp.eye(3)).applyfunc(sp.simplify) == sp.zeros(3)
assert sp.simplify(ROT.det()) == 1
k_new = sp.Matrix([kx, ky, kz])
rotated = (ROT * sp.Matrix(cubic_orbital(list(ROT.T * k_new), g1, g2, g3))
           * ROT.T).applyfunc(sp.expand)
half_turn = sp.diag(-1, -1, 1)
twin = half_turn * rotated.subs({kx: -kx, ky: -ky}, simultaneous=True) * half_turn
average = ((rotated + twin) / 2).applyfunc(sp.expand)
trigonal = ((rotated - twin) / 2).applyfunc(sp.expand)


def coef(entry, px, py, pz):
    return sp.Poly(entry, kx, ky, kz).coeff_monomial(kx**px * ky**py * kz**pz)


A1 = coef(average[2, 2], 0, 0, 2)
A2 = coef(average[2, 2], 2, 0, 0)
A3 = coef(average[0, 0], 0, 0, 2) - A1
A4 = (coef(average[0, 0], 2, 0, 0) + coef(average[0, 0], 0, 2, 0)) / 2 - A2
A5 = coef(average[0, 1], 1, 1, 0) / 2
A6 = coef(average[2, 0], 1, 0, 1) / r2
A_sym = [A1, A2, A3, A4, A5, A6]
form = sp.Matrix(wurtzite_orbital([kx, ky, kz], A_sym, 0, r2, sp.I))
assert (average - form).applyfunc(sp.simplify) == sp.zeros(3)
expected = [-(g1 + 4 * g3), -(g1 - 2 * g3), 6 * g3, -3 * g3,
            -(g2 + 2 * g3), -r2 * (2 * g2 + g3)]
assert all(sp.simplify(p - q) == 0 for p, q in zip(A_sym, expected))
assert sp.simplify(A1 - A2 + A3) == 0
assert sp.simplify(A3 + 2 * A4) == 0
assert sp.simplify(A3 + 4 * A5 - r2 * A6) == 0

# Trigonal remainder that the average removes
ket_plus = -sp.Matrix([1, sp.I, 0]) / r2
ket_minus = sp.Matrix([1, -sp.I, 0]) / r2
km = kx - sp.I * ky
z_plus = (trigonal * ket_plus)[2]
minus_plus = (ket_minus.H * trigonal * ket_plus)[0]
assert sp.simplify(sp.expand(z_plus - (g3 - g2) * km**2)) == 0
assert sp.simplify(sp.expand(minus_plus - 2 * r2 * (g3 - g2) * kz * km)) == 0
assert trigonal.subs(g2, g3).applyfunc(sp.simplify) == sp.zeros(3)

# --- Worked example
D1, DSO = 20.0, 15.0
D2 = D3 = DSO / 3
values = {g1: G1, g2: G2, g3: G3}
A = np.array([float(sp.N(v.subs(values))) for v in A_sym])
R = np.array(ROT.evalf(17).tolist(), dtype=float)


def rotated_numeric(k):
    return R @ np.array(cubic_orbital(R.T @ k, G1, G2, G3)) @ R.T


# Without crystal field the rotated model has the cubic crystal's levels
k_test = np.array([0.03, -0.02, 0.05])
on_cube = np.linalg.eigvalsh(with_spin(
    KIN * np.array(cubic_orbital(R.T @ k_test, G1, G2, G3)), 0, D2, D3))
on_axis = np.linalg.eigvalsh(with_spin(KIN * rotated_numeric(k_test), 0, D2, D3))
assert np.allclose(on_cube, on_axis, atol=1e-9)
assert np.isclose(on_cube[2:].max() <= DSO / 3 + 1e-9, True)
cube_edge = np.linalg.eigvalsh(with_spin(np.zeros((3, 3)), 0, D2, D3))
assert np.isclose(cube_edge[-1] - cube_edge[0], DSO)


def levels(k, a7=0.0):
    return np.linalg.eigvalsh(six_band(k, A, a7, D1, D2, D3))[::-1]


mid = (D1 - D2) / 2
root = np.sqrt(mid**2 + 2 * D3**2)
edges = np.array([D1 + D2, mid + root, mid - root])
assert np.allclose(levels(np.zeros(3))[::2], edges, atol=1e-10)
weights = np.array([1.0, *(edges[1:]**2 / (edges[1:]**2 + 2 * D3**2))])
inv_z = -(A[0] + weights * A[2])
inv_perp = -(A[1] + weights * A[3])
small = 1e-4
for direction, inverse in [((0, 0, 1), inv_z), ((1, 0, 0), inv_perp)]:
    shift = levels(small * np.array(direction))[::2] - levels(np.zeros(3))[::2]
    # quartic terms in k enter at a relative size below 1e-3
    assert np.allclose(-shift / (KIN * small**2), inverse, rtol=1e-3)

# Linear splitting produced by A7
A7 = 100.0
slope = 4 * np.sqrt(weights[1] * (1 - weights[1])) * A7
split = levels(np.array([small, 0, 0]), A7)
split = split[::2] - split[1::2]
assert np.allclose(split[1:] / small, slope, rtol=1e-3)
assert split[0] < 1e-4 * split[1]

# What is lost with the trigonal terms, at an oblique k
K_SIZE = 0.05
oblique = {}
for azimuth in (0, 60):
    phi = np.radians(azimuth)
    k = K_SIZE / ROOT2 * np.array([np.cos(phi), np.sin(phi), 1.0])
    hexa = levels(k)
    trig = np.linalg.eigvalsh(with_spin(KIN * rotated_numeric(k), D1, D2, D3))[::-1]
    assert np.allclose(hexa[::2], hexa[1::2], atol=1e-9)
    assert np.allclose(trig[::2], trig[1::2], atol=1e-9)
    oblique[azimuth] = (hexa[::2], trig[::2])
assert np.allclose(oblique[0][0], oblique[60][0], atol=1e-9)
assert np.max(np.abs(oblique[0][1] - oblique[60][1])) > 0.01

print("Allowed constants: k^2 terms, k terms, spin-orbit, crystal field")
for name in ("C6v", "C3v", "Td"):
    print(f"  {name}: {counts[name]}")
print(f"hbar^2/(2 m0) = {KIN:.2f} meV A^2")
print(f"gamma1, gamma2, gamma3 = {G1}, {G2}, {G3}")
print(f"Delta1 = {D1:.1f} meV, Delta_so = {DSO:.1f} meV")
print(f"Delta2 = Delta3 = {D2:.1f} meV")
for n, value in enumerate(A, 1):
    print(f"A{n} = {value:.4f} (units hbar^2/2m0)")
print(f"A1 - A2 = {A[0]-A[1]:.4f}, -A3 = {-A[2]:.4f}, 2 A4 = {2*A[3]:.4f}")
print(f"A3 + 4 A5 = {A[2]+4*A[4]:.4f}, sqrt(2) A6 = {ROOT2*A[5]:.4f}")
print(f"Trigonal coefficient of k-^2 in <Z|H|u+> = {G3-G2:.4f}")
print(f"Trigonal coefficient of kz k- in <u-|H|u+> = {2*ROOT2*(G3-G2):.4f}")
print("Bands at k = 0: edge (meV), u weight a^2, m_z/m0, m_perp/m0")
for n, name in enumerate(("heavy hole", "upper mixed", "lower mixed")):
    print(f"  {name}: {edges[n]:.3f}, {weights[n]:.4f}, "
          f"{1/inv_z[n]:.4f}, {1/inv_perp[n]:.4f}")
print(f"Oblique k: |k| = {K_SIZE} 1/A, 45 degrees from c; levels in meV")
for azimuth in (0, 60):
    for label, row in zip(("wurtzite form", "with trigonal terms"),
                          oblique[azimuth]):
        print(f"  azimuth {azimuth} deg, {label}: "
              + ", ".join(f"{v:.3f}" for v in row))
print(f"Separate run with A7 = {A7:.1f} meV A:")
print(f"  splitting / k_perp, mixed bands, formula = {slope:.3f} meV A")
print(f"  same from diagonalization, upper = {split[1]/small:.3f} meV A")
print(f"  same from diagonalization, lower = {split[2]/small:.3f} meV A")
print(f"  heavy-hole splitting / k_perp = {split[0]/small:.1e} meV A")
print(f"  (taken at k_perp = {small:.0e} 1/A)")
print("done: every assertion held")
```

Output:

```
Allowed constants: k^2 terms, k terms, spin-orbit, crystal field
  C6v: [6, 1, 2, 1]
  C3v: [8, 1, 2, 1]
  Td: [3, 0, 1, 0]
hbar^2/(2 m0) = 3809.98 meV A^2
gamma1, gamma2, gamma3 = 2.5, 0.7, 1.0
Delta1 = 20.0 meV, Delta_so = 15.0 meV
Delta2 = Delta3 = 5.0 meV
A1 = -6.5000 (units hbar^2/2m0)
A2 = -0.5000 (units hbar^2/2m0)
A3 = 6.0000 (units hbar^2/2m0)
A4 = -3.0000 (units hbar^2/2m0)
A5 = -2.7000 (units hbar^2/2m0)
A6 = -3.3941 (units hbar^2/2m0)
A1 - A2 = -6.0000, -A3 = -6.0000, 2 A4 = -6.0000
A3 + 4 A5 = -4.8000, sqrt(2) A6 = -4.8000
Trigonal coefficient of k-^2 in <Z|H|u+> = 0.3000
Trigonal coefficient of kz k- in <u-|H|u+> = 0.8485
Bands at k = 0: edge (meV), u weight a^2, m_z/m0, m_perp/m0
  heavy hole: 25.000, 1.0000, 2.0000, 0.2857
  upper mixed: 17.808, 0.8638, 0.7592, 0.3235
  lower mixed: -2.808, 0.1362, 0.1760, 1.1006
Oblique k: |k| = 0.05 1/A, 45 degrees from c; levels in meV
  azimuth 0 deg, wurtzite form: 15.855, 1.547, -48.839
  azimuth 0 deg, with trigonal terms: 19.446, 1.013, -51.897
  azimuth 60 deg, wurtzite form: 15.855, 1.547, -48.839
  azimuth 60 deg, with trigonal terms: 12.677, 1.959, -46.073
Separate run with A7 = 100.0 meV A:
  splitting / k_perp, mixed bands, formula = 137.199 meV A
  same from diagonalization, upper = 137.201 meV A
  same from diagonalization, lower = 137.200 meV A
  heavy-hole splitting / k_perp = 1.4e-03 meV A
  (taken at k_perp = 1e-04 1/A)
done: every assertion held
```
